# Film Stress on a Bowed Wafer Needs the Signed Curvature Change: a program that tests the result

```python
"""Film stress from the bow of a wafer that was already bowed.

Result under test:
    stress = M_s * h_s**2 * (kappa - kappa0) / (6 * h_f)
M_s: substrate biaxial modulus E/(1-nu); h_s, h_f: wafer and film thickness;
kappa0, kappa: signed curvature before and after deposition.
Film side up; concave film side and tensile stress are positive.
Bow = rim height minus centre height = kappa * R**2 / 2.

Independent road: energy minimisation of a layered circular plate with
isotropic layers and moderately large slopes. Its film stress is read from the strains.
Material inputs are rough typical values for oxide on (001) silicon.
"""
import numpy as np
from scipy.constants import g as gravity

R = 0.100
h_s = 725e-6
h_f = 500e-9
C11, C12, C44 = 166e9, 64e9, 80e9
E_f, nu_f = 70e9, 0.17
density = 2330.0
alpha_s, alpha_f = 2.6e-6, 0.5e-6
um, MPa, GPa = 1e-6, 1e6, 1e9

# Cubic compliance along the cube axes gives E and nu of the wafer.
S = np.linalg.inv(np.array([[C11, C12, C12], [C12, C11, C12], [C12, C12, C11]]))
E_s, nu_s = 1 / S[0, 0], -S[0, 1] / S[0, 0]
M_s = E_s / (1 - nu_s)
M_f = E_f / (1 - nu_f)


def biaxial_modulus(normal):
    """Equal in-plane strain, traction-free surface, full cubic tensor."""
    n = np.array(normal, float)
    n /= np.linalg.norm(n)
    d = np.eye(3)
    C = C12 * np.einsum('ij,kl->ijkl', d, d)
    C += C44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        C[i, i, i, i] += C11 - C12 - 2 * C44
    P = d - np.outer(n, n)
    K = np.einsum('ijkl,j,l->ik', C, n, n)
    t = np.einsum('ijkl,kl,j->i', C, P, n)
    c = np.linalg.solve(K, -t)
    strain = P + 0.5 * (np.outer(n, c) + np.outer(c, n))
    stress = P @ np.einsum('ijkl,kl->ij', C, strain) @ P
    modulus = np.trace(stress) / 2
    # The in-plane stress must be the same in every in-plane direction.
    assert np.allclose(stress, modulus * P, atol=1e-9 * modulus)
    return modulus


def solve_plate(layers, weight=0.0):
    """Return bow and area-mean stress of the last layer.

    Layer: (z_low, z_high, E, nu, misfit strain, stress-free curvature).
    Slope and radial displacement are odd polynomials in r/R.
    weight is the load per area of a wafer supported at its rim.
    """
    x, wx = np.polynomial.legendre.leggauss(16)
    r, wr = R * (x + 1) / 2, R * wx / 2
    powers = np.array([1, 3, 5, 7])
    n = len(powers)
    rho = (r / R)[:, None]
    phi = rho ** powers
    phi_over_r = rho ** (powers - 1) / R
    dphi = powers * phi_over_r
    area = 2 * np.pi * r * wr
    height = -R * (1 - rho ** (powers + 1)) / (powers + 1)
    load = weight * (area @ height)
    q = np.zeros(2 * n)
    q[0] = layers[0][5] * R
    for _ in range(15):
        grad, hess = np.zeros(2 * n), np.zeros((2 * n, 2 * n))
        grad[:n] += load
        slope = phi @ q[:n]
        for z_low, z_high, E, nu, misfit, k_ref in layers:
            c = E / (1 - nu ** 2)
            mean_stress = 0.0
            for s in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
                z = (z_low + z_high) / 2 + s * (z_high - z_low) / 2
                w = area * (z_high - z_low) / 2
                e_r = (R * dphi @ q[n:] + (slope ** 2 - (k_ref * r) ** 2) / 2
                       - z * (dphi @ q[:n] - k_ref) + misfit)
                e_t = (R * phi_over_r @ q[n:]
                       - z * (phi_over_r @ q[:n] - k_ref) + misfit)
                s_r, s_t = c * (e_r + nu * e_t), c * (e_t + nu * e_r)
                J_r = np.hstack([slope[:, None] * phi - z * dphi, R * dphi])
                J_t = np.hstack([-z * phi_over_r, R * phi_over_r])
                grad += J_r.T @ (w * s_r) + J_t.T @ (w * s_t)
                W = (w * c)[:, None]
                cross = J_r.T @ (W * J_t)
                hess += J_r.T @ (W * J_r) + J_t.T @ (W * J_t)
                hess += nu * (cross + cross.T)
                hess[:n, :n] += phi.T @ ((w * s_r)[:, None] * phi)
                mean_stress += area @ (s_r + s_t) / (4 * area.sum())
        step = np.linalg.solve(hess, -grad)
        q += step
    assert np.max(np.abs(step)) < 1e-7 * np.max(np.abs(q)), "not converged"
    return R * np.sum(q[:n] / (powers + 1)), mean_stress


def curvature(bow):
    return 2 * bow / R ** 2


def stoney(bow_change):
    return M_s * h_s ** 2 * curvature(bow_change) / (6 * h_f)


def substrate(bow0):
    return (-h_s / 2, h_s / 2, E_s, nu_s, 0.0, curvature(bow0))


def film(stress, bow_at_deposition, E=E_f):
    return (h_s / 2, h_s / 2 + h_f, E, nu_f, stress * (1 - nu_f) / E,
            curvature(bow_at_deposition))


def show(label, value, unit, fmt=".2f"):
    print(f"{label}: {value:{fmt}} {unit}")


# Biaxial modulus of the wafer plane.
M_001, M_111 = biaxial_modulus([0, 0, 1]), biaxial_modulus([1, 1, 1])
assert abs(M_001 / M_s - 1) < 1e-10
assert abs((C11 + C12 - 2 * C12 ** 2 / C11) / M_001 - 1) < 1e-10

# Worked example: two bow readings.
bow_before, bow_after = 40 * um, 15 * um
sigma = stoney(bow_after - bow_before)
sigma_single = stoney(bow_after)
offset = stoney(bow_before)

print("INPUTS (rough typical values)")
show("Wafer radius", R * 1e3, "mm", ".0f")
show("Wafer thickness", h_s / um, "um", ".0f")
show("Film thickness", h_f * 1e9, "nm", ".0f")
print(f"Silicon C11, C12, C44: {C11/GPa:.0f}, {C12/GPa:.0f}, {C44/GPa:.0f} GPa")
show("Wafer Young modulus along cube axis", E_s / GPa, "GPa", ".1f")
show("Wafer Poisson ratio along cube axes", nu_s, "(no unit)", ".3f")
show("Wafer biaxial modulus (001)", M_s / GPa, "GPa", ".1f")
print(f"Film Young modulus, Poisson ratio: {E_f/GPa:.0f} GPa, {nu_f:.2f}")
print("WORKED EXAMPLE")
print(f"Bow before, after: {bow_before/um:+.0f}, {bow_after/um:+.0f} um")
print(f"Curvature before, after, change: {curvature(bow_before):+.4f}, "
      f"{curvature(bow_after):+.4f}, {curvature(bow_after-bow_before):+.4f} 1/m")
show("Stress from signed change", sigma / MPa, "MPa", "+.1f")
show("Stress from final curvature alone", sigma_single / MPa, "MPa", "+.1f")
show("False stress offset from initial bow", offset / MPa, "MPa", "+.1f")
show("Stress per um of bow change", stoney(um) / MPa, "MPa/um", ".2f")

# The same film on wafers with different initial bows.
# 1 % tolerance: finite film thickness and plate stretching are left out
# of the formula but present in the simulation.
print("SIMULATED PLATE, same film misfit on different wafers")
results = {}
for b0 in (40 * um, 10 * um, 0.0, -40 * um):
    b1, actual = solve_plate([substrate(b0), film(sigma, b0)])
    inferred = stoney(b1 - b0)
    assert abs(inferred / actual - 1) < 0.01
    results[b0] = (b1, actual)
    print(f"Bow {b0/um:+.0f} -> {b1/um:+.2f} um; film {actual/MPa:+.1f}, "
          f"signed {inferred/MPa:+.1f}, single {stoney(b1)/MPa:+.1f} MPa")
b1_main, actual_main = results[40 * um]
assert abs(b1_main - bow_after) < 0.01 * abs(bow_after - bow_before)
assert stoney(b1_main) > 0 > actual_main
assert abs(stoney(results[0.0][0]) / results[0.0][1] - 1) < 0.01
b1_cross, actual_cross = results[10 * um]
unsigned = stoney(abs(b1_cross) - 10 * um)
assert unsigned > 0 > actual_cross
show("Unsigned-magnitude stress for the +10 um wafer", unsigned / MPa, "MPa", "+.1f")

# Where the single reading reverses the sign, on the +40 um wafer.
print("SIGN OF SINGLE READING on the +40 um wafer")
for s in (-300 * MPa, -200 * MPa, -50 * MPa, 50 * MPa):
    b1, actual = solve_plate([substrate(40 * um), film(s, 40 * um)])
    reversed_sign = b1 * actual < 0
    assert reversed_sign == (-offset < s < 0)
    print(f"Film {actual/MPa:+.1f} MPa: final bow {b1/um:+.2f} um, "
          f"sign reversed: {'yes' if reversed_sign else 'no'}")

# The film modulus is not needed.
print("OTHER CASES")
b1, actual = solve_plate([substrate(40 * um), film(sigma, 40 * um, 300e9)])
assert abs(stoney(b1 - 40 * um) / actual - 1) < 0.01
print(f"Film modulus 300 GPa: film {actual/MPa:+.1f}, "
      f"signed {stoney(b1-40*um)/MPa:+.1f} MPa")

# Wafer held flat during deposition, then released.
b1, chucked = solve_plate([substrate(40 * um), film(sigma, 0.0)])
assert abs(stoney(b1 - 40 * um) / chucked - 1) < 0.01
show("Film stress shift if held flat in deposition",
     (chucked - actual_main) / MPa, "MPa", "+.2f")

# Initial bow made by a compressive film on the back of a flat wafer.
back = (-h_s / 2 - h_f, -h_s / 2, E_f, nu_f, -offset / M_f, 0.0)
b0, back_stress = solve_plate([substrate(0.0), back])
b1, actual = solve_plate([substrate(0.0), back, film(sigma, b0)])
assert b0 > 0 and abs(stoney(b1 - b0) / actual - 1) < 0.01
print(f"Back film {back_stress/MPa:+.1f} MPa: bow {b0/um:+.2f} -> {b1/um:+.2f} um; "
      f"film {actual/MPa:+.1f}, signed {stoney(b1-b0)/MPa:+.1f} MPa")

# Gravity sag of a rim-supported wafer, and its cancellation.
weight = density * gravity * h_s
D = E_s * h_s ** 3 / (12 * (1 - nu_s ** 2))
sag_formula = (5 + nu_s) * weight * R ** 4 / (64 * (1 + nu_s) * D)
sag, _ = solve_plate([substrate(0.0)], weight)
assert abs(sag / sag_formula - 1) < 0.005
g0, _ = solve_plate([substrate(40 * um)], weight)
g1, actual = solve_plate([substrate(40 * um), film(sigma, 40 * um)], weight)
assert abs(stoney(g1 - g0) / actual - 1) < 0.01
print(f"With gravity: bow {g0/um:+.2f} -> {g1/um:+.2f} um; "
      f"signed {stoney(g1-g0)/MPa:+.1f} MPa")

print("SIZE OF NEGLECTED EFFECTS")
show("Gravity sag, rim support, isotropic plate", sag_formula / um, "um", ".1f")
show("False stress if sag is in the final reading only",
     stoney(sag_formula) / MPa, "MPa", "+.0f")
# A tiny film stress on a flat wafer isolates the film-thickness effect.
b1, actual = solve_plate([substrate(0.0), film(sigma / 1000, 0.0)])
thickness_error = stoney(b1) / actual - 1
assert abs(thickness_error / (h_f / h_s) - 1) < 0.05
show("Formula error from finite film thickness", 100 * thickness_error, "%", "+.3f")
main_error = stoney(b1_main - 40 * um) / actual_main - 1
show("Total formula error, +40 um wafer, isotropic plate", 100 * main_error, "%", "+.3f")
b1, actual = solve_plate([substrate(400 * um), film(sigma, 400 * um)])
large_error = stoney(b1 - 400 * um) / actual - 1
assert large_error < -0.05
show("Total formula error, +400 um wafer, isotropic plate", 100 * large_error, "%", "+.1f")
show("Biaxial modulus of a (111) wafer", M_111 / GPa, "GPa", ".1f")
show("Stress error if (111) value is used for (001)",
     100 * (M_111 / M_001 - 1), "%", "+.0f")
show("Film stress change per kelvin of heating",
     M_f * (alpha_s - alpha_f) / MPa, "MPa/K", "+.2f")
show("Stress error for 1 um random error in each bow",
     np.sqrt(2) * stoney(um) / MPa, "MPa", ".1f")
print("PASS")
```

Running it gives:

```
INPUTS (rough typical values)
Wafer radius: 100 mm
Wafer thickness: 725 um
Film thickness: 500 nm
Silicon C11, C12, C44: 166, 64, 80 GPa
Wafer Young modulus along cube axis: 130.4 GPa
Wafer Poisson ratio along cube axes: 0.278 (no unit)
Wafer biaxial modulus (001): 180.7 GPa
Film Young modulus, Poisson ratio: 70 GPa, 0.17
WORKED EXAMPLE
Bow before, after: +40, +15 um
Curvature before, after, change: +0.0080, +0.0030, -0.0050 1/m
Stress from signed change: -158.3 MPa
Stress from final curvature alone: +95.0 MPa
False stress offset from initial bow: +253.2 MPa
Stress per um of bow change: 6.33 MPa/um
SIMULATED PLATE, same film misfit on different wafers
Bow +40 -> +15.03 um; film -158.1, signed -158.1, single +95.1 MPa
Bow +10 -> -14.98 um; film -158.1, signed -158.2, single -94.9 MPa
Bow +0 -> -24.98 um; film -158.1, signed -158.1, single -158.1 MPa
Bow -40 -> -64.90 um; film -158.1, signed -157.6, single -410.8 MPa
Unsigned-magnitude stress for the +10 um wafer: +31.6 MPa
SIGN OF SINGLE READING on the +40 um wafer
Film -299.6 MPa: final bow -7.37 um, sign reversed: no
Film -199.7 MPa: final bow +8.43 um, sign reversed: yes
Film -49.9 MPa: final bow +32.12 um, sign reversed: yes
Film +49.9 MPa: final bow +47.88 um, sign reversed: no
OTHER CASES
Film modulus 300 GPa: film -157.4, signed -157.4 MPa
Film stress shift if held flat in deposition: -0.24 MPa
Back film -252.9 MPa: bow +39.94 -> +15.02 um; film -158.0, signed -157.8 MPa
With gravity: bow +63.73 -> +38.81 um; signed -157.8 MPa
SIZE OF NEGLECTED EFFECTS
Gravity sag, rim support, isotropic plate: 23.8 um
False stress if sag is in the final reading only: +151 MPa
Formula error from finite film thickness: +0.069 %
Total formula error, +40 um wafer, isotropic plate: +0.025 %
Total formula error, +400 um wafer, isotropic plate: -13.4 %
Biaxial modulus of a (111) wafer: 229.8 GPa
Stress error if (111) value is used for (001): +27 %
Film stress change per kelvin of heating: +0.18 MPa/K
Stress error for 1 um random error in each bow: 9.0 MPa
PASS
```
